**Finite zero-temperature rate of a downhill, one-phonon trap hop**

The program tests $\Gamma_\downarrow=\Gamma_0(1+n)$ and $\Gamma_\uparrow=\Gamma_0n$, with $\Gamma_0=(2\pi/\hbar)(t/\Delta)^2G(\Delta)$. Here $\Delta$ is the energy drop between the traps, $t$ the transfer energy, $n$ the Bose occupation at $\Delta$, and $G$ the phonon spectral function of the coupling difference. It asserts that quantum dynamics starting from the phonon vacuum gives the golden-rule decay rate within 3%; for the test pair the two values are $9.76\times10^8$ and $9.90\times10^8$ s$^{-1}$. It also asserts agreement of $G$ with a sum over wavevectors in a box, of the form factor with quadrature, and of the thermal factors with oscillator matrix elements. Further assertions cover detailed balance of the multiphonon rate at 77 K, the zero-temperature path rate from a master equation, and the coherent elastic rate from a transmission integral. For the 10 meV example, the multiphonon hop rate at 0 K is $8.8\times10^8$ s$^{-1}$ and the path current is 140 pA. With the chosen electrode rate of $10^{11}$ s$^{-1}$, the elastic rate through the same two weakly relaxing traps is 2.3% of that hop rate; this share grows with the electrode rate.

## Check in Python

```python
# Result under test: an electron hopping downhill between two traps by emitting
# one phonon has the rate  down(T) = rate0*(1 + n),  up(T) = rate0*n,
#   rate0 = (2 pi/hbar) (t/gap)^2 G(gap),  n = 1/(exp(gap/kT) - 1),
# so the downhill rate stays finite at T = 0 although the hop is inelastic.
# Symbols: gap = energy drop between relaxed trap levels, t = transfer energy,
# G(E) = sum over phonons of |coupling difference|^2 delta(E - phonon energy),
# D = deformation potential, kappa = decay constant of the trap wavefunction,
# d = trap separation. Internal units: meV, nm, s, K.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, expm

HBAR = sc.hbar / sc.e * 1e3            # meV s
KB = sc.k / sc.e * 1e3                 # meV/K

# Model inputs, rough regime of a hafnium-oxide gate film
density = 9700.0                       # kg/m^3
sound = 5000.0                         # m/s
formula_mass = 210.5                   # atomic mass units
D = 2000.0                             # meV
depth = 1500.0                         # meV, mean trap depth
mass_ratio = 0.15                      # tunnelling mass / electron mass
field = 0.5                            # MV/cm
film, d, edge = 8.0, 4.0, 2.0          # nm
depth_difference = 190.0               # meV, trap 1 deeper than trap 2
t = 0.1                                # meV
electrode_rate = 1e11                  # 1/s
permittivity = 20.0
optical_energy, optical_relaxation = 70.0, 500.0   # meV
breakdown_field = 5.0                  # MV/cm, rough

slope = field * 100.0                  # meV/nm
gap = slope * d - depth_difference
bias = slope * film
HV = HBAR * sound * 1e9                # hbar * sound speed, meV nm
STIFF = density * sound**2 / sc.e * 1e3 * 1e-27    # meV/nm^3


def decay_constant(barrier):
    return np.sqrt(2 * mass_ratio * sc.m_e * barrier * 1e-3 * sc.e) / sc.hbar * 1e-9


kappa = decay_constant(depth)


def form_factor(q):
    return 1.0 / (1.0 + (q / (2 * kappa))**2)**2


def spectral(E, D_value=D):
    q = E / HV
    return (D_value**2 * q**3 * form_factor(q)**2 * (1 - np.sinc(q * d / np.pi))
            / (2 * np.pi**2 * STIFF))


def bose(E, T):
    if T == 0:
        return np.zeros_like(np.asarray(E, float))
    return 1.0 / np.expm1(np.minimum(np.asarray(E, float) / (KB * T), 600.0))


def hop_rate0(gap_value, t_value=t, D_value=D):
    return 2 * np.pi / HBAR * (t_value / gap_value)**2 * spectral(gap_value, D_value)


rate0 = hop_rate0(gap)

# Test: form factor against the Fourier transform of the trap density
for q in (0.7, 3.0, 6.0):
    numeric = quad(lambda r: 4 * kappa**3 * r**2 * np.exp(-2 * kappa * r)
                   * np.sinc(q * r / np.pi), 0, 15, limit=300)[0]
    assert abs(numeric / form_factor(q) - 1) < 1e-6

# Test: spectral function against an explicit sum over wavevectors in a box
box = 20.0
ticks = 2 * np.pi / box * np.arange(-24, 25)
qx, qy, qz = np.meshgrid(ticks, ticks, ticks, indexing="ij")
qq = np.sqrt(qx**2 + qy**2 + qz**2)
coupling2 = (D**2 * HV * qq / (2 * STIFF * box**3) * form_factor(qq)**2
             * np.abs(1 - np.exp(1j * qz * d))**2)


def window(E):
    return np.exp(-0.5 * ((E - gap) / 1.5)**2)


box_sum = np.sum(coupling2 * window(HV * qq))
continuum = quad(lambda E: spectral(E) * window(E), 0, 25, points=[gap], limit=200)[0]
assert abs(box_sum / continuum - 1) < 1e-3

# Test: an isolated detuned pair only oscillates, with a bounded transfer
pair = np.array([[gap / 2, t], [t, -gap / 2]])
levels, vectors = np.linalg.eigh(pair)
times = np.linspace(0, 20 * np.pi / gap, 4001)
amplitude = (np.exp(-1j * np.outer(times, levels)) * vectors[0] * vectors[1]).sum(axis=1)
rabi_max = np.max(np.abs(amplitude)**2)
assert abs(rabi_max / (4 * t**2 / (gap**2 + 4 * t**2)) - 1) < 1e-3

# Test: zero-temperature dynamics with a discretized phonon band, at most one
# phonon. Weaker phonon coupling keeps the neglected two-phonon states small;
# a larger transfer energy makes the decay visible before the band recurs.
t_test, D_test, modes, spacing = 0.5, 400.0, 800, 0.05
E_modes = (np.arange(modes) + 0.5) * spacing
lam = np.sqrt(spectral(E_modes, D_test) * spacing)
size = modes + 1
H = np.zeros((2 * size, 2 * size))
for site, sign in ((0, 1.0), (1, -1.0)):
    start = site * size
    block = np.diag(np.r_[0.0, E_modes] + sign * gap / 2)
    block[0, 1:] = block[1:, 0] = sign * lam / 2
    H[start:start + size, start:start + size] = block
H[:size, size:] = H[size:, :size] = t_test * np.eye(size)
energies, states = eigh(H, overwrite_a=True, check_finite=False)
lower, upper = np.linalg.eigh(np.array([[gap / 2, t_test], [t_test, -gap / 2]]))[1].T


def upper_population(initial, time):
    psi = np.zeros(2 * size)
    psi[0], psi[size] = initial
    evolved = states @ (np.exp(-1j * energies * time) * (states.T @ psi))
    return np.sum(np.abs(upper @ evolved.reshape(2, size))**2)


time_a, time_b = 30.0, 100.0           # in hbar/meV, before recurrence
pop_a, pop_b = upper_population(upper, time_a), upper_population(upper, time_b)
dynamic_rate = np.log(pop_a / pop_b) / (time_b - time_a) / HBAR
golden_rate = hop_rate0(gap, t_test, D_test)
climb = upper_population(lower, time_b)
# second-order level repulsion and phonon shifts are of order one percent here
assert abs(dynamic_rate / golden_rate - 1) < 0.03
assert climb < 0.01 * (1 - pop_b)

# Test: thermal emission and absorption factors from oscillator matrix elements
number = np.arange(400)
create = np.diag(np.sqrt(number[1:]), -1)
weights = np.exp(-number * gap / (KB * 77.0))
weights /= weights.sum()
emission = np.sum(create**2 @ weights)
absorption = np.sum((create.T)**2 @ weights)
assert abs(emission / (1 + bose(gap, 77.0)) - 1) < 1e-8
assert abs(absorption / bose(gap, 77.0) - 1) < 1e-8

# Rates to all orders in the acoustic coupling, second order in t
step, points = 0.05, 2**14
grid = np.fft.fftfreq(points) * points * step
index = int(round(gap / step))
assert abs(grid[index] - gap) < 1e-9


def all_orders(T, D_value=D):
    size_E = np.abs(grid)
    size_E[0] = 1.0
    single = spectral(size_E, D_value) / size_E**2 * (bose(size_E, T) + (grid > 0))
    single[0] = 0.0
    total = single.sum() * step
    shape = np.fft.ifft(np.exp(np.fft.fft(single) * step - total)
                        - np.exp(-total)).real / step
    factor = 2 * np.pi / HBAR * t**2
    one_share = np.exp(-total) * single[index] / shape[index]
    return factor * shape[index], factor * max(shape[-index], 0.0), total, one_share


for T in (0.0, 77.0):
    weak = all_orders(T, D / 20)[0]
    assert abs(weak / (hop_rate0(gap, t, D / 20) * (1 + bose(gap, T))) - 1) < 3e-3
down77, up77 = all_orders(77.0)[:2]
assert abs(up77 / down77 / np.exp(-gap / (KB * 77.0)) - 1) < 1e-6
down_cold, _, S_cold, share_cold = all_orders(0.0)
assert abs(down_cold / rate0 - 1) < 2 * S_cold and share_cold > 0.8

# Path between electrodes: master equation for the four occupations
repulsion = sc.e / (4 * np.pi * sc.epsilon_0 * permittivity * d * 1e-9) * 1e3
E1, E2, mu_left, mu_right = gap / 2, -gap / 2, bias / 2, -bias / 2


def fermi(x, T):
    if T == 0:
        return float(x < 0)
    return 1.0 / (1.0 + np.exp(np.clip(x / (KB * T), -600, 600)))


def path_rate(down, up, T):
    W = np.zeros((4, 4))               # state number = 2*occupation1 + occupation2

    def add(source, target, rate):
        W[target, source] += rate
        W[source, source] -= rate

    for other in (0, 1):
        f_left = fermi(E1 + repulsion * other - mu_left, T)
        f_right = fermi(E2 + repulsion * other - mu_right, T)
        add(other, 2 + other, electrode_rate * f_left)
        add(2 + other, other, electrode_rate * (1 - f_left))
        add(2 * other, 2 * other + 1, electrode_rate * f_right)
        add(2 * other + 1, 2 * other, electrode_rate * (1 - f_right))
    add(2, 1, down)
    add(1, 2, up)
    system = W / electrode_rate
    system[0] = 1.0
    occupation = np.linalg.solve(system, np.array([1.0, 0, 0, 0]))
    return down * occupation[2] - up * occupation[1]


path_cold = path_rate(rate0, 0.0, 0.0)
assert abs(path_cold / (rate0 / (1 + 1.5 * rate0 / electrode_rate)) - 1) < 1e-8

# Competing coherent elastic current through the same two levels
width = HBAR * electrode_rate


def elastic_rate(gap_value):
    E = np.linspace(mu_right, mu_left, 400001)
    denominator = ((E - gap_value / 2 + 0.5j * width)
                   * (E + gap_value / 2 + 0.5j * width) - t**2)
    transmission = width**2 * t**2 / np.abs(denominator)**2
    return np.sum(0.5 * (transmission[1:] + transmission[:-1])) * (E[1] - E[0]) \
        / (2 * np.pi * HBAR)


elastic = elastic_rate(gap)
assert abs(elastic / (2 * electrode_rate * (t / gap)**2) - 1) < 0.01
assert elastic < 0.1 * rate0

# Sizes of neglected effects
q_gap = gap / HV
q_debye = (6 * np.pi**2 * density / (formula_mass * sc.atomic_mass) * 1e-27)**(1 / 3)
bend = np.pi / (2 * q_debye)
assert gap < HV / bend
q_bent = np.arcsin(bend * q_gap) / bend


def shell(q):
    return q**4 * form_factor(q)**2 * (1 - np.sinc(q * d / np.pi))


bent_ratio = shell(q_bent) / shell(q_gap) / np.cos(bend * q_bent)


def barrier_factor(start, end, length):
    action = quad(lambda x: decay_constant(start + (end - start) * x / length), 0, length)[0]
    return np.exp(-2 * (action - kappa * length))


depth1, depth2 = depth + depth_difference / 2, depth - depth_difference / 2
tilt_left = barrier_factor(depth1 + slope * edge, depth1, edge)
tilt_hop = barrier_factor(depth1, depth2 + gap - gap, d)
tilt_right = barrier_factor(depth2, depth2 - slope * edge, edge)
direct = bias / (2 * np.pi * HBAR) * np.exp(-2 * kappa * film)
S_optical = optical_relaxation / optical_energy
ladder = np.diag(np.sqrt(np.arange(1, 120)), -1)
overlap2 = expm(np.sqrt(S_optical) * (ladder - ladder.T))[0, 0]**2
assert abs(overlap2 / np.exp(-S_optical) - 1) < 1e-6

print(f"Density {density:.0f} kg/m^3; sound speed {sound:.0f} m/s")
print(f"Deformation potential {D/1e3:.1f} eV; mean trap depth {depth/1e3:.1f} eV")
print(f"Tunnelling mass {mass_ratio:.2f} electron masses")
print(f"Film {film:.0f} nm; trap separation {d:.0f} nm; trap-electrode {edge:.0f} nm")
print(f"Field {field:.1f} MV/cm; bias {bias:.0f} meV per electron")
print(f"Field drop between traps {slope*d:.0f} meV")
print(f"Trap depth difference {depth_difference:.0f} meV; net gap {gap:.1f} meV")
print(f"Transfer energy t {t:.2f} meV; electrode rate {electrode_rate:.1e} 1/s")
print(f"Decay constant kappa {kappa:.3f} 1/nm")
print(f"Scale depth*exp(-kappa d) {depth*np.exp(-kappa*d):.3f} meV")
print(f"Phonon wavevector {q_gap:.3f} 1/nm; form factor F {form_factor(q_gap):.4f}")
print(f"Interference factor 1-sin(qd)/(qd) {1-np.sinc(q_gap*d/np.pi):.4f}")
print(f"Spectral function G(gap) {spectral(gap):.4f} meV")
print(f"One-phonon hop rate at 0 K {rate0:.4e} 1/s")
print(f"Largest isolated-pair transfer {rabi_max:.3e}")
print(f"Test pair: t {t_test:.1f} meV, D {D_test/1e3:.1f} eV, {modes} modes")
print(f"Test pair: dynamic rate {dynamic_rate:.4e} 1/s")
print(f"Test pair: golden-rule rate {golden_rate:.4e} 1/s")
print(f"Test pair: upper-state loss {1-pop_b:.3e}; climb from lower {climb:.1e}")
print(f"Box sum / continuum integral {box_sum/continuum:.6f}")
print("T (K) | 1+n | one-phonon, all-order rate (1/s) | current (pA)")
for T in (0.0, 4.0, 10.0, 25.0, 77.0, 150.0, 300.0):
    down, up, S_T, share = all_orders(T)
    current = sc.e * path_rate(down, up, T) * 1e12
    if T == 0:
        current_cold = current
    if T == 4:
        assert abs(current / current_cold - 1) < 1e-3
    thermal = 1 + float(bose(gap, T))
    print(f"{T:5.0f} | {thermal:.5f} | {rate0*thermal:.4e}, {down:.4e} | {current:.3f}")
print(f"One-phonon law: 1% thermal excess at {gap/(KB*np.log(101)):.1f} K")
print(f"One-phonon path current at 0 K {sc.e*path_cold*1e12:.2f} pA")
print(f"Acoustic coupling S at 0 K {S_cold:.4f}; thermal sum at 300 K {all_orders(300.0)[2]:.3f}")
print(f"All-order / one-phonon rate at 0 K {down_cold/rate0:.4f}")
print(f"One-phonon share of all-order rate at 0 K {share_cold:.4f}")
print(f"Coherent elastic rate {elastic:.4e} 1/s")
print(f"Elastic / all-order hop rate at 0 K {elastic/down_cold:.4f}")
for value in (2.5, 5.0, 10.0):
    print(f"Gap {value:.1f} meV: one-phonon {hop_rate0(value):.3e}, "
          f"elastic {elastic_rate(value):.3e} 1/s")
print(f"Level width from electrode {width:.4f} meV")
print(f"Trap repulsion (relative permittivity {permittivity:.0f}) {repulsion:.1f} meV")
print(f"Level margin inside bias window {mu_left-E1:.0f} meV")
print(f"Acoustic band top, bent dispersion {HV/bend:.1f} meV")
print(f"Hop-rate factor from bent dispersion {bent_ratio:.3f}")
print(f"Barrier-tilt rate factors: left {tilt_left:.3f}, hop {tilt_hop:.3f}, right {tilt_right:.3f}")
print(f"Direct tunnelling per transverse channel {direct:.1e} 1/s")
print(f"Field / rough breakdown field ({breakdown_field:.0f} MV/cm) {field/breakdown_field:.2f}")
print(f"Strong relaxation, total for both traps {optical_relaxation/1e3:.1f} eV, optical phonon {optical_energy:.0f} meV")
print(f"Optical coupling S {S_optical:.2f}; hop reduction at 0 K {overlap2:.2e}")
print("PASS")
```

It prints:

```
Density 9700 kg/m^3; sound speed 5000 m/s
Deformation potential 2.0 eV; mean trap depth 1.5 eV
Tunnelling mass 0.15 electron masses
Film 8 nm; trap separation 4 nm; trap-electrode 2 nm
Field 0.5 MV/cm; bias 400 meV per electron
Field drop between traps 200 meV
Trap depth difference 190 meV; net gap 10.0 meV
Transfer energy t 0.10 meV; electrode rate 1.0e+11 1/s
Decay constant kappa 2.430 1/nm
Scale depth*exp(-kappa d) 0.090 meV
Phonon wavevector 3.039 1/nm; form factor F 0.5169
Interference factor 1-sin(qd)/(qd) 1.0330
Spectral function G(gap) 1.0368 meV
One-phonon hop rate at 0 K 9.8969e+08 1/s
Largest isolated-pair transfer 3.998e-04
Test pair: t 0.5 meV, D 0.4 eV, 800 modes
Test pair: dynamic rate 9.7640e+08 1/s
Test pair: golden-rule rate 9.8969e+08 1/s
Test pair: upper-state loss 6.215e-02; climb from lower 6.9e-06
Box sum / continuum integral 1.000000
T (K) | 1+n | one-phonon, all-order rate (1/s) | current (pA)
    0 | 1.00000 | 9.8969e+08, 8.8343e+08 | 139.690
    4 | 1.00000 | 9.8969e+08, 8.8343e+08 | 139.690
   10 | 1.00001 | 9.8970e+08, 8.8326e+08 | 139.664
   25 | 1.00973 | 9.9933e+08, 8.8843e+08 | 140.464
   77 | 1.28461 | 1.2714e+09, 1.0713e+09 | 168.736
  150 | 1.85644 | 1.8373e+09, 1.3858e+09 | 216.824
  300 | 3.11735 | 3.0852e+09, 1.8280e+09 | 283.119
One-phonon law: 1% thermal excess at 25.1 K
One-phonon path current at 0 K 156.25 pA
Acoustic coupling S at 0 K 0.1576; thermal sum at 300 K 1.283
All-order / one-phonon rate at 0 K 0.8926
One-phonon share of all-order rate at 0 K 0.9570
Coherent elastic rate 1.9991e+07 1/s
Elastic / all-order hop rate at 0 K 0.0226
Gap 2.5 meV: one-phonon 7.863e+08, elastic 3.177e+08 1/s
Gap 5.0 meV: one-phonon 1.276e+09, elastic 7.986e+07 1/s
Gap 10.0 meV: one-phonon 9.897e+08, elastic 1.999e+07 1/s
Level width from electrode 0.0658 meV
Trap repulsion (relative permittivity 20) 18.0 meV
Level margin inside bias window 195 meV
Acoustic band top, bent dispersion 24.7 meV
Hop-rate factor from bent dispersion 1.117
Barrier-tilt rate factors: left 0.632, hop 1.003, right 1.620
Direct tunnelling per transverse channel 1.3e-03 1/s
Field / rough breakdown field (5 MV/cm) 0.10
Strong relaxation, total for both traps 0.5 eV, optical phonon 70 meV
Optical coupling S 7.14; hop reduction at 0 K 7.90e-04
PASS
```
